\section*{Electro-optic energy of an electron-hole pair in a uniform field}

\section{The problem}

A thick semiconductor layer absorbs light close to its band gap $E_g$ while a uniform electric field $F=50$ kV/cm acts across it. Each absorbed photon makes an electron of mass $m_e$ and a hole of mass $m_h$. Both bands are parabolic and isotropic, the reduced mass $\mu=m_em_h/(m_e+m_h)$ is $0.058\,m_0$, where $m_0$ is the free-electron mass, and the attraction between the two particles is neglected.

The electro-optic energy $\hbar\theta$ is the natural unit of energy for the relative motion along the field. It is defined by this requirement: when energies are measured in $\hbar\theta$ and separations in $l=\hbar\theta/(eF)$, the Schr\"odinger equation of the relative motion takes the form $-\phi''+s\phi=x\phi$, with no parameter left in it.

(a) Find $\hbar\theta$ as a formula and as a number. (b) At which photon energies does the field-induced change of absorption have its first extrema? (c) How is the field recovered from them? (d) Which neglected effects matter in a real layer?

Throughout, $e>0$, the field points along $+z$, and $\epsilon$ is the photon energy minus $E_g$.

\section{A tempting solution}

The field pulls the electron and the hole apart, and the energy of the pair depends on their distance $z$ through a potential $eFz$. A distance is not negative, so the motion takes place on $z\ge0$. As for the radial function of the hydrogen atom, the wave function is set to zero at $z=0$. The pair then sits in a triangular well:
\begin{equation}
-\frac{\hbar^2}{2\mu}\phi''+eFz\,\phi=\epsilon\phi,\qquad \phi(0)=0 .
\end{equation}
The solution that decays at large $z$ is an Airy function. Its first zero, at $-2.338$, gives the lowest level
\begin{equation}
\epsilon_1=2.338\left(\frac{e^2F^2\hbar^2}{2\mu}\right)^{1/3}=59.4\ \text{meV}.
\end{equation}
The conclusion would be that the field gives the pair a characteristic energy of 59 meV, and that absorption starts this far above the gap.

\section{Where it fails}

The differential equation is right; the wall is wrong. The coordinate in the potential is $z=z_e-z_h$, a difference of positions and not a distance. The electron may be on either side of the hole, so $z$ runs from $-\infty$ to $+\infty$. In hydrogen the condition at the origin arises because the potential is central and the radial function is multiplied by $r$. The potential $eFz$ is not central, and nothing special happens to it at $z=0$.

Without the wall, the potential falls without limit towards negative $z$. The pair is not confined there, its spectrum is continuous, and there is no lowest level.

The wall also contradicts the optical process. Light creates the electron and the hole at the same place, so the strength of absorption is governed by $|\phi(0)|^2$. A condition $\phi(0)=0$ would remove the absorption that is to be described.

\section{The relative motion and its energy scale}

The electron has charge $-e$ and potential energy $+eFz_e$; the hole has charge $+e$ and potential energy $-eFz_h$. Their sum is $eF(z_e-z_h)=eFz$. The pair is neutral, so the field exerts no net force on it and its total momentum is conserved. The photon momentum is negligible here, and the total momentum is set to zero. The wave function then depends on the separation alone. Since $\partial/\partial z_e=\partial/\partial z$ and $\partial/\partial z_h=-\partial/\partial z$, both second derivatives equal $\partial^2/\partial z^2$, and
\begin{equation}
-\frac{\hbar^2}{2}\left(\frac1{m_e}+\frac1{m_h}\right)\phi''=-\frac{\hbar^2}{2\mu}\phi'' .
\end{equation}
This is how the reduced mass enters. The motion across the field is free and separates off. If $\epsilon_z$ is the energy of the motion along the field,
\begin{equation}
-\frac{\hbar^2}{2\mu}\frac{d^2\phi}{dz^2}+eFz\,\phi=\epsilon_z\phi .
\end{equation}
Put $z=ls$ with a length $l$ still to be chosen:
\begin{equation}
-\frac{\hbar^2}{2\mu l^2}\frac{d^2\phi}{ds^2}+eFl\,s\,\phi=\epsilon_z\phi .
\end{equation}
The parameters disappear if the two coefficients are equal, because the equation can then be divided by their common value:
\begin{equation}
\frac{\hbar^2}{2\mu l^2}=eFl
\quad\Rightarrow\quad
l=\left(\frac{\hbar^2}{2\mu eF}\right)^{1/3}.
\end{equation}
The common value is $\hbar\theta=eFl$. Its cube is $(eF)^3\hbar^2/(2\mu eF)$, so
\begin{equation}
\hbar\theta=\left(\frac{e^2F^2\hbar^2}{2\mu}\right)^{1/3}.
\label{eq:theta}
\end{equation}
A stronger field raises this energy as $F^{2/3}$, and a heavier pair lowers it as $\mu^{-1/3}$.

For the numbers, $\hbar^2/(2\mu)=656.9$ meV\,nm$^2$, and 50 kV/cm corresponds to $eF=5.000$ meV/nm. Hence
\begin{align}
(\hbar\theta)^3&=656.9\times5.000^2\ \text{meV}^3=16422\ \text{meV}^3,\\
\hbar\theta&=25.4\ \text{meV}=4.07\times10^{-21}\ \text{J},\\
l&=\frac{25.42}{5.000}\ \text{nm}=5.08\ \text{nm}.
\end{align}
This answers (a). The triangular well still serves as a test of the scale, since its equation is the same for $z>0$. Numerical diagonalization gives a lowest level of 59.43 meV, and division by 2.338 returns 25.42 meV. Doubling $F$ and $\mu$ in turn gives the powers $0.6667$ and $-0.3333$.

A second energy is also in use, $\hbar\Omega=(e^2F^2\hbar^2/8\mu)^{1/3}=\hbar\theta/4^{1/3}$, here 16.0 meV. The two must not be exchanged. At fixed energy and mass, the formula with $8\mu$ yields twice the field that (\ref{eq:theta}) yields, because the cubes differ by a factor 4 and contain $F^2$.

\section{What the energy does to the absorption}

With $x_z=\epsilon_z/\hbar\theta$ the scaled equation reads $\phi''=(s-x_z)\phi$. The Airy function obeys $\mathrm{Ai}''(u)=u\,\mathrm{Ai}(u)$, so the solution that decays for $z\to+\infty$ is
\begin{equation}
\phi=C\,\mathrm{Ai}(s-x_z).
\end{equation}
A change of energy shifts this function along $z$ without altering its shape. The overlap of two such functions with a common $C$ therefore depends on their energy difference alone, and one constant $C$ normalizes them all per unit energy.

Its value follows from high energy, where the field must become unimportant near $z=0$. For large $x$,
\begin{equation}
\mathrm{Ai}(-x)^2\simeq\frac{\sin^2(\zeta+\pi/4)}{\pi\sqrt x}
=\frac{1+\sin2\zeta}{2\pi\sqrt x},\qquad \zeta=\tfrac23x^{3/2},
\label{eq:asy}
\end{equation}
with the mean value $1/(2\pi\sqrt x)$. For free motion the density at a point is $1/(2\pi)$ per unit wave number $k$ and direction, thus $(1/\pi)\,dk/d\epsilon_z$ for both directions. Because $\hbar^2/2\mu=\hbar\theta\,l^2$, the free energy is $\epsilon_z=\hbar\theta\,l^2k^2$. This gives $k=\sqrt{x_z}/l$ and
\begin{equation}
\frac1\pi\frac{dk}{d\epsilon_z}=\frac{1}{2\pi\,l\,\hbar\theta\sqrt{x_z}} .
\end{equation}
Comparison with $C^2/(2\pi\sqrt{x_z})$ yields $C^2=1/(l\,\hbar\theta)$.

Now the transverse motion is added. In two dimensions a parabolic band has a constant density of states, so every longitudinal energy below $\epsilon$ contributes with equal weight. With a constant optical matrix element, the absorption at $x=\epsilon/\hbar\theta$ is proportional to
\begin{equation}
A(x)=\int_{-\infty}^{x}\mathrm{Ai}(-x')^2dx'
=\mathrm{Ai}'(-x)^2+x\,\mathrm{Ai}(-x)^2 .
\label{eq:A}
\end{equation}
To verify the last form, differentiate it. With all Airy functions taken at $-x$,
\begin{equation}
\frac{dA}{dx}=-2\,\mathrm{Ai}'\,\mathrm{Ai}''+\mathrm{Ai}^2-2x\,\mathrm{Ai}\,\mathrm{Ai}'
=\mathrm{Ai}^2,
\end{equation}
because $\mathrm{Ai}''=-x\,\mathrm{Ai}$ makes the first and third terms cancel. Both sides of (\ref{eq:A}) vanish for $x\to-\infty$, so no constant is missing. At zero field the mean value $1/(2\pi\sqrt{x'})$ is integrated from the gap upwards, which gives $\sqrt x/\pi$ for $x>0$ and zero below.

This result was tested on explicit states in a long box, from $z=-600$ to $+90$ nm. The sum of $|\phi_n(0)|^2$ over states up to $\epsilon$ should equal $A(x)/l$. After Gaussian smoothing with a standard deviation of 5 meV, the two differ by at most $6\times10^{-5}$ of the largest value for $\epsilon$ between $-20$ and 80 meV. The zero-field curve, smoothed in the same way, misses the box sum by up to 11\% of that value.

Two features refute the tempting solution directly. First, $A(0)=\mathrm{Ai}'(0)^2$ is positive, and below the gap the absorption has a tail that falls roughly as $\exp(-\frac43|x|^{3/2})$: the separated particles take up the missing energy from the field by tunnelling. Absorption does not wait for 59 meV. Secondly, at $x=2.338$ the slope $dA/dx=\mathrm{Ai}(-x)^2$ is zero. The supposed level is an energy at which the longitudinal motion adds nothing to the absorption.

\section{The extrema and the field}

The change caused by the field above the gap is $\Delta A=A-\sqrt x/\pi$. From (\ref{eq:asy}) its slope is, to leading order,
\begin{equation}
\frac{d\Delta A}{dx}\simeq\frac{\sin2\zeta}{2\pi\sqrt x}.
\end{equation}
Since $d(2\zeta)/dx=2\sqrt x$, the function $-\cos2\zeta/(4\pi x)$ has this slope, apart from a term $\cos2\zeta/(4\pi x^2)$ that is smaller by the order $x^{-3/2}$. No constant is added, because $\Delta A$ tends to zero at large $x$: there $\mathrm{Ai}'(-x)^2\simeq\sqrt x\cos^2(\zeta+\pi/4)/\pi$, which together with $x\,\mathrm{Ai}(-x)^2$ from (\ref{eq:asy}) adds up to $\sqrt x/\pi$, and the corrections are smaller by the order $x^{-3/2}$. Therefore
\begin{equation}
\Delta A\simeq-\frac{1}{4\pi x}\cos\!\left(\tfrac43x^{3/2}\right).
\label{eq:osc}
\end{equation}
The phase has a simple meaning. In scaled units the local wave number is $\sqrt{x-s}$, and the path from $s=0$ to the turning point $s=x$ and back collects
\begin{equation}
2\int_0^x\sqrt{x-s}\,ds=\tfrac43x^{3/2}.
\end{equation}
The oscillation is the interference at zero separation between the wave that starts there and the wave that the field has sent back.

At large $x$ the extrema lie where the phase equals $n\pi$:
\begin{equation}
\epsilon_n\simeq\hbar\theta\left(\frac{3\pi n}{4}\right)^{2/3},\qquad n=1,2,3,\dots
\label{eq:ext}
\end{equation}
Odd $n$ gives maxima of $\Delta A$ and even $n$ minima. For $n=1$ this is $25.42\times2.356^{2/3}=45.0$ meV. The law is asymptotic, so it is compared here with the extrema of the full Airy expression. The photon energies belong to the full expression and use a gap of 1.42 eV, a rough value for GaAs at room temperature, so within this model only the differences between them are meaningful to 1 meV. They belong to a pair without attraction and are not the positions to expect in a real layer.

\begin{center}
\begin{tabular}{cccc}
$n$ & full (meV) & law (meV) & photon (eV)\\
1 & 45.6 & 45.0 & 1.466\\
2 & 71.8 & 71.4 & 1.492\\
3 & 93.8 & 93.6 & 1.514\\
4 & 113.6 & 113.4 & 1.534
\end{tabular}
\end{center}

The law is about 1\% low at $n=1$ and improves with $n$.

Two further extrema lie closer to the gap, where the law does not apply. Below the gap the zero-field absorption vanishes, so $\Delta A=A$ rises with energy. Just above the gap the term $-\sqrt x/\pi$ falls with infinite slope. Hence $\Delta A$ has a sharp maximum at the gap itself. A minimum follows where $\mathrm{Ai}(-x)^2=1/(2\pi\sqrt x)$. At $x=0.50$ the two sides are 0.226 and 0.225, so this minimum lies about 13 meV above the gap, at a photon energy near 1.43 eV. Together with the table this answers (b). Below, the extrema are counted by $n$, so that the first extremum is the one with $n=1$.

For (c), raise (\ref{eq:ext}) to the power $3/2$. A plot of $\epsilon_n^{3/2}$ against $n$ is a straight line with slope $S=(3\pi/4)(\hbar\theta)^{3/2}$. Since $(\hbar\theta)^{3/2}=eF\sqrt{\hbar^2/2\mu}$,
\begin{equation}
eF=\frac{4S}{3\pi}\left(\frac{\hbar^2}{2\mu}\right)^{-1/2}.
\end{equation}
The first and fourth full extrema give
\begin{align}
S&=\frac{113.6^{3/2}-45.6^{3/2}}{3}\simeq301\ \text{meV}^{3/2},\\
eF&=\frac{0.4244\times301}{\sqrt{656.9}}\simeq4.98\ \text{meV/nm},
\end{align}
or 49.8 kV/cm. A straight-line fit to five extrema also gives 49.8 kV/cm. The deficit of 0.3\% from the 50 kV/cm put in is the cost of using the asymptotic law on extrema of the full expression. The method needs $E_g$, from which the $\epsilon_n$ are counted, and $\mu$: at a fixed slope $F\propto\sqrt\mu$, so a 10\% error in the mass gives 5\% in the field.

The tempting solution would mislead here as well. If the $n=1$ maximum at 45.6 meV were taken for the triangular-well level, the field would come out as $50\,(45.6/59.43)^{3/2}\simeq34$ kV/cm, a third too low.

In the limit of weak field at fixed $\epsilon$, $x$ grows and the oscillation fades. Its amplitude relative to the zero-field absorption is $(1/4\pi x)/(\sqrt x/\pi)=1/(4x^{3/2})$, which is proportional to $F$. At the extrema this becomes $1/(3\pi n)$, about 11\% for $n=1$ and 3.5\% for $n=3$; the full Airy expression gives 9.9\% and 3.5\%.

\section{How far the model reaches in a real layer}

The chosen reduced mass suits the heavy-hole edge of GaAs, and a depleted layer can sustain 50 kV/cm. The material values below are rough typical ones.

\emph{Attraction.} With a relative permittivity of 12.9 the exciton has a binding energy of 4.74 meV and a Bohr radius of 11.8 nm. Their ratio defines an ionizing field of 4.0 kV/cm, twelve times below the applied one, so a long-lived bound exciton is not expected. The attraction still draws the particles together. At zero field and $\epsilon=\hbar\theta$, integration of the radial Coulomb equation shows that it raises the density at zero separation by a factor 2.9. The model is thus unfit for absolute absorption. It is also unfit for the positions of the extrema. The attraction raises the local wave number along the path to the turning point and back, adds to the phase, and moves the extrema down by a large part of their spacing. This shift is not calculated here. It acts mainly as a constant added to the phase, so the slope $S$ is much less affected than the positions, and the field should be read from the slope and not from a single extremum.

\emph{Broadening.} Let the transitions have a Lorentzian half-width $\Gamma=10$ meV. Near a given $x$ the phase in (\ref{eq:osc}) changes by $2\sqrt x\,\delta$ when $x$ changes by $\delta$. Averaging the cosine over a Lorentzian of half-width $\Gamma/\hbar\theta$ multiplies it by
\begin{equation}
\exp\!\left(-\frac{2\Gamma\sqrt x}{\hbar\theta}\right).
\end{equation}
At the third extremum, $x=3.68$, this is $\exp(-1.51)=0.22$; direct convolution of the full $\Delta A$ also gives 0.22. The modulation of 3.5\% shrinks to about 0.8\%. Broadening therefore limits how many extrema can be used.

\emph{Masses.} Heavy-hole masses between 0.35 and 0.70 $m_0$, roughly those along [100] and [110], combine with an electron mass of 0.067 $m_0$ to give $\hbar\theta$ between 25.7 and 25.0 meV. Along [111] the mass is larger still, near 0.9 $m_0$, and $\hbar\theta$ is about 24.8 meV. The light electron dominates $\mu$, and the cube root weakens what remains. A light hole of 0.08 $m_0$ gives $\hbar\theta=29.7$ meV, so a second series with wider spacing overlaps the first. The bands are also not strictly parabolic. The third extremum lies above the gap by 6.6\% of $E_g$; if the mass rose by a similar fraction along the whole path, $\hbar\theta$ would fall by about 2\%. This is an upper estimate, because much of the path is travelled at lower kinetic energy.

\emph{Field and thickness.} A real depletion layer with uniform doping has a field that varies linearly with depth, against the assumption of a uniform one. A 10\% change of field moves $\hbar\theta$ by nearly 7\%, and the third extremum by about 6 meV. The turning point at the third extremum lies at a separation of $93.8/5.000\simeq18.8$ nm. The layer must be much thicker than this. In a quantum well 10 nm wide, with the field across it, the barriers stop the particles first, and the levels of the well replace the continuous spectrum of the motion along the field; the motion in the plane stays free.

\emph{Tunnelling and breakdown.} In the parabolic model the tail at zero photon energy, which stands for tunnelling across the whole gap, carries the exponent $\frac43(1420/25.42)^{3/2}\simeq557$. The factor $e^{-557}$ is negligible, and no plausible correction to the bands would change that. The field is about one eighth of a breakdown field of 400 kV/cm.

\emph{Temperature.} At 300 K the thermal energy is 25.9 meV, close to $\hbar\theta$. This is a coincidence of the chosen field: (\ref{eq:theta}) contains no temperature. Cooling the layer changes the gap and the broadening, while at fixed $F$ and $\mu$ the electro-optic energy stays at 25.4 meV. The numerical output below lists most of the values used.

\section*{Computed values}
\begin{verbatim}
reduced mass: 0.058 m0
field: 50.0 kV/cm
hbar^2/(2 mu): 656.9 meV nm^2
force e F: 5.000 meV/nm
cube of electro-optic energy: 16422 meV^3
electro-optic energy hbar theta: 25.42 meV
same in joule: 4.072e-21 J
field length l: 5.08 nm
other convention hbar Omega: 16.01 meV
lowest triangular-well level: 59.43 meV
hbar theta from that level: 25.42 meV
numerical power of F: 0.6667
numerical power of mu: -0.3333
box sum vs Airy, max error / max value: 5.7e-05
box sum vs zero field, same measure: 0.111
gap (rough): 1.42 eV
extremum 1: above gap 45.6 meV, law 45.0 meV, photon 1.466 eV
extremum 2: above gap 71.8 meV, law 71.4 meV, photon 1.492 eV
extremum 3: above gap 93.8 meV, law 93.6 meV, photon 1.514 eV
extremum 4: above gap 113.6 meV, law 113.4 meV, photon 1.534 eV
field read from five extrema: 49.83 kV/cm
relative permittivity (rough): 12.9
exciton binding energy: 4.74 meV
exciton Bohr radius: 11.8 nm
exciton ionizing field: 4.0 kV/cm
Coulomb enhancement at x=1, zero field: 2.91
half-width (rough): 10.0 meV
damping at extremum 3, convolution: 0.224
damping at extremum 3, estimate: 0.221
electron mass (rough): 0.067 m0
light-hole mass (rough): 0.080 m0
light-hole reduced mass: 0.0365 m0
light-hole hbar theta: 29.67 meV
heavy-hole masses (rough): 0.35, 0.70 m0
their reduced masses: 0.0562, 0.0611 m0
their hbar theta: 25.68, 24.97 meV
extremum 3 energy / gap: 0.066
pair separation at extremum 3: 18.8 nm
tunnelling exponent: 557
breakdown field (rough): 400 kV/cm
field / breakdown field: 0.125
thermal energy at 300 K: 25.85 meV
\end{verbatim}
